\section*{Why power-law running is not a universal beta function}

\section*{Question}

In ordinary QED the coupling runs logarithmically, and I know how to use the beta function. With a compact fifth dimension, every Kaluza-Klein level below the scale $\mu$ adds its own logarithm. The sum grows like $\mu R$, so people speak of power-law running. Graviton loops similarly give a correction to the charge proportional to $G\Lambda^2$, which I am tempted to read as a term $GE^2$ in the beta function.

Can I treat these terms like the QED logarithm, follow $\alpha^{-1}(\mu)$ upwards, and conclude that couplings meet or that gravity makes them asymptotically free? If not, what in these loops is physical?

\section*{Answer}

You cannot, and the reason lies in replacing the cutoff by an energy. In four-dimensional QED at $Q$ far above the fermion mass, $Q$ is the only scale available to make the argument of the logarithm dimensionless, so it appears as $\ln(\Lambda^2/Q^2)$. Its cutoff coefficient then fixes its momentum coefficient. A term $\Lambda R$ or $G\Lambda^2$ needs no partner in $Q$: it can be a pure constant, absorbed when the coupling is measured. Both of your cases can be worked out at one loop. I use natural units and Euclidean momenta.

\subsection*{One level and its logarithm}

Take a massless five-dimensional Dirac fermion of unit charge on a circle of radius $R$. It gives four-dimensional Dirac fermions with masses $m_n=|n|/R$, $n$ any integer. The external photon is the zero mode. Being constant around the circle, it conserves $n$ and couples equally to all levels.

For one level, extracting the transverse tensor from the vacuum polarization leaves the standard scalar integral
\[
\frac1{e^2(Q)}=\frac1{e_0^2}+8\int_0^1\!dx\,w\int\!\frac{d^4l}{(2\pi)^4}\frac1{(l^2+m_n^2+wQ^2)^2},\qquad w=x(1-x).
\]
Write $1/D^2=\int_0^\infty dt\,t\,e^{-tD}$ and use $\int d^4l\,e^{-tl^2}/(2\pi)^4=1/(16\pi^2t^2)$. Multiplying by $4\pi$, since $\alpha^{-1}=4\pi/e^2$, and summing over levels gives the loop part
\begin{equation}
L(Q)=\frac2\pi\int_0^1\!dx\,w\sum_n\int_0^\infty\frac{dt}{t}\,\rho(t\Lambda^2)\,e^{-t(m_n^2+wQ^2)} .
\label{loop}
\end{equation}
The regulator $\rho$ satisfies $\rho(0)=0$ and $\rho(\infty)=1$. It vanishes at least linearly at small argument, which keeps the constant $c$ below finite. It is inserted after the transverse factor is extracted, so it does not spoil gauge invariance.

For a single level of mass $m$, put $s=t\Lambda^2$ and differentiate:
\[
\frac{d}{d\ln\Lambda^2}\int\frac{dt}{t}\rho(t\Lambda^2)e^{-tm^2}
=\int_0^\infty ds\,\rho'(s)e^{-sm^2/\Lambda^2}\longrightarrow\rho(\infty)-\rho(0)=1
\]
for $\Lambda\gg m$. The shape of $\rho$ has dropped out. This is the universality of the logarithm.

\subsection*{The whole tower}

Poisson resummation turns the sum over masses into a sum over windings $k$ of the circle:
\[
\sum_n e^{-tn^2/R^2}=R\sqrt{\frac\pi t}\sum_k e^{-\pi^2R^2k^2/t}.
\]
Only $k=0$ is sensitive to short proper times. With $\epsilon=wQ^2/\Lambda^2$, its proper-time integral is $R\sqrt\pi\,\Lambda\int ds\,s^{-3/2}\rho\,e^{-\epsilon s}$. Decompose
\[
\rho e^{-\epsilon s}=\rho+(e^{-\epsilon s}-1)-(1-\rho)(e^{-\epsilon s}-1).
\]
Integration by parts gives $\int_0^\infty ds\,s^{-3/2}(e^{-\epsilon s}-1)=-2\sqrt{\pi\epsilon}$. If $1-\rho$ falls fast enough at large $s$, the last term can be expanded in $\epsilon$. Hence
\begin{equation}
\int_0^\infty\! ds\,s^{-3/2}\rho e^{-\epsilon s}=c-2\sqrt{\pi\epsilon}+d\,\epsilon+\dots,\quad
c=\int_0^\infty\!\frac{\rho\,ds}{s^{3/2}},\quad d=\int_0^\infty\!\frac{1-\rho}{s^{1/2}}ds .
\label{cd}
\end{equation}

For $k\ne0$ and $\Lambda R\gg1$ we may set $\rho=1$. With $A=\sqrt w\,Q$,
\[
R\sqrt\pi\int_0^\infty\!\frac{dt}{t^{3/2}}e^{-\pi^2R^2k^2/t-tA^2}=\frac{e^{-2\pi R|k|A}}{|k|}.
\]
Both signs of $k$ together give $-2\ln(1-e^{-2\pi RA})$. The middle term of \eqref{cd} contributes $-2\pi RA$, and the two combine into $-2\ln(2\sinh\pi RA)$. Using $\int w\,dx=1/6$ and $\int w^2dx=1/30$,
\begin{equation}
L(Q)=\frac{c\,\Lambda R}{3\sqrt\pi}-\frac4\pi\int_0^1\!dx\,w\ln\!\left[2\sinh(\pi QR\sqrt w)\right]+\frac{d\,Q^2R}{15\sqrt\pi\,\Lambda}+\dots
\label{result}
\end{equation}
The first term is the power law. The second contains no cutoff. The third vanishes as $\Lambda\to\infty$.

\subsection*{The power coefficient can be zero}

A sharp cutoff $t>1/\Lambda^2$ gives $c=\int_1^\infty s^{-3/2}ds=2$. For Pauli-Villars fields with masses $\mu_i\Lambda$ and weights $c_i$,
\[
\rho=1+\sum_i c_ie^{-\mu_i^2s},\quad \sum_i c_i=-1
\quad\Rightarrow\quad c=-2\sqrt\pi\sum_i c_i\mu_i .
\]
This follows from $\rho=\sum_ic_i(e^{-\mu_i^2s}-1)$ and the integral used above. One field, $\mu=1$, gives $c=2\sqrt\pi\approx3.545$. Two fields with $\mu=(1,2)$ and weights $(-2,1)$ give $c=0$: a finite cutoff, the correct four-dimensional logarithm, and no linear term. Even for one regulator, renaming $\Lambda\to2\Lambda$ doubles the linear coefficient but leaves that of the logarithm unchanged.

The term has a natural home. The five-dimensional action $F^2/(4g_5^2)$, integrated around the circle, gives $1/e^2=2\pi R/g_5^2$, or $\alpha^{-1}=8\pi^2R/g_5^2$. The cutoff term is also proportional to $R$, so it is absorbed by
\[
\frac1{g_{5,\rm ren}^2}=\frac1{g_{5,0}^2}+\frac{c\,\Lambda}{24\pi^{5/2}} .
\]
The $d$ term, proportional to $Q^2$, matches onto a gauge-invariant operator with two more derivatives, such as $(\partial_MF^{MN})^2$, with a coefficient of order $1/\Lambda$.

\subsection*{What depends on momentum}

For $QR\ll1$, $\ln(2\sinh y)\simeq\ln2y$, and \eqref{result} has slope $-2/(3\pi)=-0.2122$ per unit of $\ln Q$. This is the running due to the massless level.

For $QR\gg1$, $\ln(2\sinh y)\simeq y$. With $\int w^{3/2}dx=3\pi/128$,
\begin{equation}
L(Q)-\frac{c\Lambda R}{3\sqrt\pi}\simeq-4QR\int_0^1w^{3/2}dx=-\frac{3\pi}{32}\,QR=-0.2945\,QR,
\label{linear}
\end{equation}
up to the higher-derivative term. So there is a real linear effect. It is finite and calculable, and since it is proportional to $\sqrt{Q^2}$, no local counterterm can change it. But compare it with the other candidates for a linear running:

\begin{itemize}
\item Switching on each level at $\mu=m_n$ gives $d\alpha^{-1}/d\mu=-(2/3\pi)N(\mu)/\mu$, where $N(\mu)$ counts the levels with $m_n<\mu$. At large $\mu R$, $N\simeq2\mu R$, hence a slope $-4/(3\pi)=-0.4244$ per unit of $\mu R$.
\item Holding $\alpha(Q)$ fixed while varying the cutoff changes the bare $\alpha_0^{-1}$ with slope $-c/(3\sqrt\pi)$ per unit of $\Lambda R$: $-0.376$ for the sharp cutoff, $-0.667$ for one Pauli-Villars mass, zero for the pair above.
\end{itemize}

Step decoupling gets the logarithm right because an error in the position of a threshold only adds a constant. In the tower, such errors accumulate level by level and change the slope itself.

Nor does \eqref{linear} define one coupling for all processes. Continue $Q^2=q^2e^{i\phi}$ with $0\le\phi<\pi$. A logarithm becomes $\ln q^2+i\phi$, and its real part keeps the same slope in $\ln q$. The linear term instead acquires $e^{i\phi/2}$, so its real part is multiplied by $\cos(\phi/2)$. At $\phi=120^\circ$ the slope is $-0.147-0.255\,i$, in agreement with the mode sum. Towards the timelike axis, $\phi\to\pi$, the linear term becomes purely imaginary. Close to that axis the thresholds of individual levels also matter, and \eqref{linear} alone is insufficient.

\subsection*{Power terms as threshold constants}

Replace the cutoff by something physical: a bulk fermion of mass $M$, with $1/R\ll M\ll\Lambda$. In \eqref{result} this replaces $wQ^2$ by $wQ^2+M^2$ in the hyperbolic sine. The accompanying change of the $d$ term is smaller by a factor of order $M/\Lambda$ and is dropped here. For $Q\ll M$,
\begin{equation}
-4R\int_0^1\!dx\,w\sqrt{M^2+wQ^2}=-\frac23MR-\frac{Q^2R}{15M}+\dots
\label{heavy}
\end{equation}
Raising $MR$ from 5 to 8 changes $\alpha^{-1}$ by $-\tfrac23\times3=-2$ at fixed bulk coupling and regulator, up to terms suppressed by $M/\Lambda$. The momentum dependence is far smaller: for $MR=30$ and $QR=5$ it is $-25/450=-0.056$.

A single Pauli-Villars field is this same loop with opposite sign and $M=\Lambda$, which explains its terms $+\tfrac23\Lambda R$ and $+Q^2R/(15\Lambda)$. The linear cutoff term is thus a placeholder for heavy thresholds. Low-energy data do not separate it from the bulk coupling.

This settles the unification question. For several gauge groups, power terms generally shift the differences $\alpha_i^{-1}-\alpha_j^{-1}$, but so do the unknown differences of bulk couplings. An exception is a complete unified multiplet with a common mass and regulator, which shifts all the suitably normalized $\alpha_i^{-1}$ equally. A meeting point is a prediction only if the ultraviolet theory relates those couplings and specifies the heavy spectrum.

\subsection*{A matched example}

Let $\alpha^{-1}=100$ at $QR=0.1$, set $\Lambda R=50$, and ask for $\alpha^{-1}$ at $QR=5$. These are model parameters. For each regulator, the first condition fixes the bare value $\alpha_0^{-1}$. Both regulators with two masses have weights $(-2,1)$.

\begin{center}
\begin{tabular}{lcccc}
regulator & $c$ & bare & at $QR=5$ & $d$ term\\
sharp & 2.000 & 80.919 & 98.290 & 0.038\\
one mass & 3.545 & 66.392 & 98.286 & 0.033\\
masses $\Lambda,\sqrt2\Lambda$ & 2.077 & 80.199 & 98.296 & 0.043\\
masses $\Lambda,2\Lambda$ & 0 & 99.725 & 98.303 & 0.050
\end{tabular}
\end{center}

The difference between the first two bare values is $(3.545-2.000)\times50/(3\sqrt\pi)=14.53$, as \eqref{result} requires. Overall the bare values spread over 33.3, but the predictions over only 0.017. Even this remainder is understood: subtracting the $d$ term gives 98.253 in each row. Matching one higher-derivative coefficient removes the visible regulator dependence. The large numbers $c\Lambda R$ never reach the prediction.

\subsection*{Graviton loops: the quadratic term}

Write $g_{\mu\nu}=\delta_{\mu\nu}+\kappa h_{\mu\nu}$, $\kappa^2=32\pi G$, on flat space without a cosmological constant. Add the gauge-fixing term $\xi^{-1}(\partial_\mu h_{\mu\nu}-\tfrac12\partial_\nu h)^2$. At $\xi=1$ the quadratic action is $\tfrac12(\partial_\lambda h_{\mu\nu})^2-\tfrac14(\partial_\lambda h)^2$, and its inverse is
\[
\langle h_{\mu\nu}h_{\alpha\beta}\rangle=\frac{\delta_{\mu\alpha}\delta_{\nu\beta}+\delta_{\mu\beta}\delta_{\nu\alpha}-\delta_{\mu\nu}\delta_{\alpha\beta}}{2k^2}.
\]
The trace mode has the wrong sign in Euclidean space; its propagator is defined by this algebraic inverse. For other $\xi$ one adds a pure gauge part $h_{\mu\nu}=k_\mu\varepsilon_\nu+\varepsilon_\mu k_\nu$. The gauge condition then equals $k^2\varepsilon_\nu$, and its correlator must be $\xi\delta_{\mu\nu}/2$, so $\langle\varepsilon_\mu\varepsilon_\nu\rangle=a\,\delta_{\mu\nu}/k^4$ with $a=(\xi-1)/2$.

Expand $\tfrac14\sqrt g\,g^{\mu\alpha}g^{\nu\beta}F_{\mu\nu}F_{\alpha\beta}$ to second order in $h$:
\[
\frac{\kappa^2}4\Big[\Big(\frac{h^2}8-\frac{h_{ab}^2}4\Big)F^2-h\,h_{\mu\alpha}F_{\mu\nu}F_{\alpha\nu}
+2(hh)_{\mu\alpha}F_{\mu\nu}F_{\alpha\nu}+h_{\mu\alpha}h_{\nu\beta}F_{\mu\nu}F_{\alpha\beta}\Big].
\]
Contract with the propagator, averaging directions by $k_\mu k_\nu\to k^2\delta_{\mu\nu}/4$. In the order written, and in units of $\kappa^2F^2/(4k^2)$, the tadpole is
\[
\Big(-\frac12-2+1+4-1\Big)+a\Big(\frac12-\frac52-1+5-\frac12\Big)=\frac32(1+a)=\frac34(1+\xi).
\]

The bubble uses the first-order vertex $-\tfrac\kappa2h_{\mu\alpha}T_{\mu\alpha}$ twice, with a factor $-\tfrac12$ from expanding $e^{-S}$. One field in $T$ is the background $F$, the other a fluctuation $f$ of momentum $q$:
\[
T_{\mu\alpha}=S_{\mu\alpha}-\tfrac12\delta_{\mu\alpha}F\!\cdot\! f,\qquad S_{\mu\alpha}=F_{\mu\nu}f_{\alpha\nu}+f_{\mu\nu}F_{\alpha\nu},
\]
where $F\!\cdot\! f=F_{\mu\nu}f_{\mu\nu}$. Since $T$ is traceless, the $\xi=1$ propagator gives $T_{\mu\alpha}T_{\mu\alpha}=S_{\mu\alpha}S_{\mu\alpha}-(F\!\cdot\! f)^2$. The correlator of $f$ is
\[
\langle f_{\mu\nu}f_{\alpha\beta}\rangle=(q_\mu q_\alpha\delta_{\nu\beta}-q_\mu q_\beta\delta_{\nu\alpha}-q_\nu q_\alpha\delta_{\mu\beta}+q_\nu q_\beta\delta_{\mu\alpha})/q^2 .
\]
With $X=q_\mu F_{\mu\nu}q_\alpha F_{\alpha\nu}$, it yields $\langle S_{\mu\alpha}S_{\mu\alpha}\rangle=2F^2+8X/q^2$ and $\langle(F\!\cdot\! f)^2\rangle=4X/q^2$, hence
\begin{equation}
\langle T_{\mu\alpha}T_{\mu\alpha}\rangle=2F^2+4X/q^2 .
\label{TT}
\end{equation}
For constant $F$, $X\to q^2F^2/4$, and the bubble is $-\tfrac{\kappa^2}8\cdot3F^2/k^2$, or $-\tfrac32$ in the units above. For the gauge part, $k_\mu T_{\mu\alpha}=F_{\alpha\nu}j_\nu$ with $j_\nu=k_\mu f_{\mu\nu}$ and $\langle j_\mu j_\nu\rangle=k^2\delta_{\mu\nu}-k_\mu k_\nu$. It gives $-\tfrac12\kappa^2a\cdot\tfrac34F^2/k^2$, or $-\tfrac32a$. The bubble is therefore $-\tfrac34(1+\xi)$.

The integrands cancel, but each integral diverges, so the answer depends on the cutoff. Let $s=k^2/\Lambda^2$ and use $d^4k/(2\pi)^4\to k^2dk^2/(16\pi^2)$. The coefficient of $\kappa^2\Lambda^2/(16\pi^2)$ multiplying $F^2/4$ is as follows.

\begin{itemize}
\item A common momentum cutoff gives $0$.
\item A factor $e^{-s}$ on every propagator weights the tadpole by $\int e^{-s}ds=1$ and the bubble by $\int e^{-2s}ds=\tfrac12$. The result is $\tfrac38(1+\xi)$: $0.75$ at $\xi=1$ and $1.5$ at $\xi=3$.
\item A cutoff on the total proper time of each loop weights the bubble by $\int(1+s)e^{-s}ds=2$. At $\xi=1$ the result is $\tfrac32-3=-\tfrac32$.
\end{itemize}

Zero, positive and negative values all occur, and the Gaussian value also depends on gauge. The first two restrict momenta measured with the flat metric. This breaks coordinate invariance, even where the result is zero, so in general their constants need compensating counterterms. The third can be defined through the covariant operator for the fluctuations, which preserves coordinate invariance of the background. Its number is nevertheless only a constant multiplying $F^2$, independent of the photon momentum. No sign of a beta function, and hence no asymptotic freedom, can be read from such a number.

\subsection*{Graviton loops: the logarithm}

Now keep the photon momentum $p$ at $\xi=1$. Give the photon and graviton propagators Schwinger times $t_1$ and $t_2$, with $T=t_1+t_2$ and $x=t_2/T$. The Gaussian integral has mean $q=xp$, variance $\delta_{\mu\nu}/(2T)$ and weight $e^{-x(1-x)p^2T}/(16\pi^2T^2)$. For a transverse background, $p_\mu F_{\mu\nu}p_\alpha F_{\alpha\nu}=\tfrac12p^2F^2$. Thus $q^2\to x^2p^2+2/T$ and $X\to F^2(x^2p^2+1/T)/2$. From \eqref{TT}, with $dt_1dt_2=T\,dT\,dx$, the bubble relative to $F^2/4$ is
\[
-\frac{\kappa^2}{32\pi^2}\int_0^1\!dx\int\frac{dT}{T}\,e^{-x(1-x)p^2T}\Big(4x^2p^2+\frac6T\Big).
\]
Cut off at $T\sim1/\Lambda^2$, the first term gives $\tfrac43p^2\ln(\Lambda^2/p^2)$. In the second, expanding the exponential gives $-6\cdot\tfrac16p^2\ln(\Lambda^2/p^2)$. The sum is $\tfrac13p^2\ln(\Lambda^2/p^2)$, so the logarithmic part is
\begin{equation}
\frac{\kappa^2}{16\pi^2}\,\frac{p^2}6\,\ln\frac{p^2}{\Lambda^2}.
\label{gravlog}
\end{equation}
Changing the shape of the lower limit in $T$ changes the accompanying constant, not the coefficient $1/6$; the Gaussian and proper-time cutoffs both reproduce it numerically.

The extra $p^2$ means that \eqref{gravlog} renormalizes $(\partial_\mu F_{\mu\nu})^2$, not $F^2$. At leading order the field equation $\partial_\mu F_{\mu\nu}\propto J_\nu$ trades this local operator, which absorbs the $\ln\Lambda^2$, for a contact interaction between currents. The accompanying $\ln p^2$ is not local: between static charges its Fourier transform is a tail proportional to $1/r^3$, which no local counterterm can remove. The coefficient $1/6$ belongs to this off-shell function at $\xi=1$; a physical amplitude needs the remaining diagrams too.

For $\sqrt G\Lambda=0.1$, $\kappa^2\Lambda^2/(16\pi^2)=2G\Lambda^2/\pi=0.00637$. The relative shift of $F^2$ is $0.75\times0.00637=+0.0048$ with the Gaussian cutoff and $-1.5\times0.006366=-0.0095$ with the proper-time cutoff. Neither varies with $p$, so each disappears into the measured charge. At $\sqrt Gp=0.01$ the logarithmic term is $-4.9\times10^{-5}$. It is much smaller, but it does vary with momentum.

\subsection*{How to use power terms safely}

A cutoff-dependent flow with power terms is legitimate bookkeeping if the same regulator is kept throughout and its bare parameters are matched to data. To predict something, fix the coupling at one momentum, include the higher-derivative operators needed for the desired accuracy, and compute the amplitude at another. This requires $Q\ll\Lambda$ and a small loop expansion. Near the cutoff, the omitted operators are no longer suppressed, and the ultraviolet theory itself is needed. The numerical output lists the values used here.

\section*{Values computed for the example and the checks}
\begin{verbatim}
KK example: Lambda R = 50.0 , Q0 R = 0.1 , Q R = 5.0
input 1/alpha(Q0) = 100.0
sharp time: c=2.0000, d=2.0000, slope per Lambda R=0.3761
  4D log coefficient=1.00000, bare 1/alpha=80.9189
  1/alpha(Q)=98.2902, operator term=0.0376
PV one mass: c=3.5449, d=1.7725, slope per Lambda R=0.6667
  4D log coefficient=1.00000, bare 1/alpha=66.3919
  1/alpha(Q)=98.2860, operator term=0.0333
PV double: c=2.0766, d=2.2916, slope per Lambda R=0.3905
  4D log coefficient=1.00000, bare 1/alpha=80.1990
  1/alpha(Q)=98.2957, operator term=0.0431
PV no power: c=0.0000, d=2.6587, slope per Lambda R=0.0000
  4D log coefficient=1.00000, bare 1/alpha=99.7252
  1/alpha(Q)=98.3026, operator term=0.0500
1/alpha(Q), operator term removed: 98.2527
spread of bare values: 33.3333
spread of predictions: 0.0166
slope per ln Q at QR<<1: -0.21221
Euclidean slope per QR at QR>>1: -0.29452
step-decoupling slope per mu R: -0.42441
phase of Q^2: 120.0 degrees
  complex slope: -0.14726 -0.25507 i
heavy threshold change, MR from 5 to 8: -2.00000
heavy fermion MR=30, change from Q=0 to QR=5: -0.05547
graviton loops: coefficients of kappa^2 Lambda^2/(16 pi^2)
xi=1: tadpole=1.5000, bubble=-1.5000
  common cutoff=0.0000, Gaussian=0.7500
  proper-time cutoff=-1.5000
xi=3: tadpole=3.0000, bubble=-3.0000
  common cutoff=0.0000, Gaussian=1.5000
bubble at p^2/Lambda^2=0.5: direct=-0.5781, reduced=-0.5781
p^2 ln(p^2) coefficient, gauss: 0.16666
p^2 ln(p^2) coefficient, time: 0.16667
sqrt(G) Lambda=0.1, sqrt(G) p=0.01, xi=1
relative F^2 shift: Gaussian=0.004775, time=-0.009549
relative logarithmic term: -4.886e-05
\end{verbatim}
